# Weak-Field Stark Shift of a Carrier in a Hard-Wall Channel: a program that tests the result

```python
"""Weak-field Stark shift of the ground state in an infinite well.

Result under test: dE = -C m (e F)^2 L^4 / hbar^2, C = (15 - pi^2)/(24 pi^4),
with energy measured from the potential at mid-plane.
m: mass along the normal z; F: uniform field; L: well width; e: unit charge.
Scaled variables: u = z/L in [-1/2, 1/2], f = m e F L^3/hbar^2,
energy unit hbar^2/(m L^2). The next term of the scaled energy is D f^4.
Physical units inside the program: eV, nm, V/nm (1 MV/cm = 0.1 V/nm).
"""
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

pi = np.pi
C = (15 - pi**2) / (24 * pi**4)
K = sc.hbar**2 / (sc.m_e * sc.e) * 1e18       # hbar^2/m0 in eV nm^2
E_OVER_EPS0 = sc.e / sc.epsilon_0 * 1e9       # e/eps0 in V nm

# ---- First-order wavefunction: differential equation and walls (symbolic)
u = sp.symbols('u', real=True)
phi0_s = sp.sqrt(2) * sp.cos(sp.pi * u)
phi1_s = sp.sqrt(2) * ((u**2 - sp.Rational(1, 4)) * sp.sin(sp.pi * u)
                       / (2 * sp.pi) + u * sp.cos(sp.pi * u) / (2 * sp.pi**2))
residual = sp.diff(phi1_s, u, 2) + sp.pi**2 * phi1_s - 2 * u * phi0_s
assert sp.simplify(sp.expand(residual)) == 0
assert sp.simplify(phi1_s.subs(u, sp.Rational(1, 2))) == 0
phi0 = sp.lambdify(u, phi0_s, 'numpy')
phi1 = sp.lambdify(u, phi1_s, 'numpy')
second_order = quad(lambda x: phi0(x) * x * phi1(x), -0.5, 0.5,
                    epsabs=1e-13)[0]
assert abs(second_order + C) < 1e-11

# ---- Diagonalization in well states, matrix elements by quadrature
nodes, weights = np.polynomial.legendre.leggauss(140)
x, w = nodes / 2, weights / 2
n = np.arange(1, 41)
basis = np.sqrt(2) * np.sin(np.outer(n, pi * (x + 0.5)))
X = (basis * w * x) @ basis.T
e0 = n**2 * pi**2 / 2


def scaled_ground(f):
    values, vectors = np.linalg.eigh(np.diag(e0) + f * X)
    c = vectors[:, 0]
    return values[0], c * np.sign(c[0])


assert abs(X[0, 0]) < 1e-13
assert abs(abs(X[0, 1]) - 16 / (9 * pi**2)) < 1e-12
sum_states = np.sum(X[0, 1:]**2 / (e0[1:] - e0[0]))
assert abs(sum_states / C - 1) < 1e-7
share = X[0, 1]**2 / (e0[1] - e0[0]) / C

# response of the numerical ground state against the closed form
cp, cm = scaled_ground(0.1)[1], scaled_ground(-0.1)[1]
response = ((cp - cm) / 0.2) @ basis
assert np.max(np.abs(response - phi1(x))) < 1e-4

# centroid and division of the energy, at a weak field
f_test = 0.5
c = scaled_ground(f_test)[1]
mean_u = c @ X @ c
kinetic_rise = c @ (e0 * c) - e0[0]
assert abs(mean_u / (-2 * C * f_test) - 1) < 1e-3
assert abs(kinetic_rise / (C * f_test**2) - 1) < 1e-3
assert abs(f_test * mean_u / (-2 * C * f_test**2) - 1) < 1e-3

# fourth-order coefficient: perturbation series against diagonalization
R = np.zeros(len(n))
R[1:] = 1 / (e0[0] - e0[1:])
v1 = R * X[:, 0]
v2 = R * (X @ v1)
D = v1 @ X @ v2 - (X[0] @ v1) * (v1 @ v1)
D_diag = (scaled_ground(2.0)[0] - e0[0] + C * 4) / 16
assert abs(D_diag / D - 1) < 0.01
f_5pct = brentq(lambda f: (e0[0] - scaled_ground(f)[0]) / (C * f * f) - 0.95,
                1, 60)


# ---- Finite-difference solver in physical units
def solve(V, half_mass, h, count=2):
    """Levels for potential V at nodes and masses midway between nodes."""
    t = K / (2 * h**2 * half_mass)
    return eigh_tridiagonal(t[:-1] + t[1:] + V, -t[1:-1], select='i',
                            select_range=(0, count - 1))


def well_levels(F, L, m, extra=None, N=800):
    h = L / N
    z = (np.arange(1, N) - N / 2) * h
    V = F * z + (0 if extra is None else extra(z))
    values, vectors = solve(V, np.full(N, m), h)
    return values, vectors[:, 0]**2, z


def well_shift(F, L, m, extra=None):
    return (well_levels(F, L, m, extra)[0]
            - well_levels(0.0, L, m, extra)[0])


# powers of field, thickness and mass from the numerical shifts
base = well_shift(0.005, 5.0, 0.08)[0]
power_F = np.log(well_shift(0.010, 5.0, 0.08)[0] / base) / np.log(2)
power_L = np.log(well_shift(0.005, 6.0, 0.08)[0] / base) / np.log(1.2)
power_m = np.log(well_shift(0.005, 5.0, 0.10)[0] / base) / np.log(1.25)
assert abs(power_F - 2) < 2e-3
assert abs(power_L - 4) < 2e-3
assert abs(power_m - 1) < 2e-3

# ---- Worked example: InSe film between hBN layers, rough typical inputs
layers, L, m, m_plane = 12, 10.0, 0.08, 0.14
F_MV, T, density = 0.1, 300.0, 1e11           # MV/cm, K, cm^-2
gap, barrier, m_bar, d_bar = 1.3, 2.0, 0.5, 5.0   # eV, eV, m0, nm
eps_ch, eps_bar = 8.0, 3.5
F = 0.1 * F_MV
unit = K / (m * L**2)
f = F * L / unit
E1, gap12 = unit * pi**2 / 2, unit * 3 * pi**2 / 2
shift = -C * m * F**2 * L**4 / K
centroid = -2 * C * m * F * L**4 / K
levels_F, prob_F, z_F = well_levels(F, L, m)
numeric = well_shift(F, L, m)
assert abs((numeric[0] - shift - D * f**4 * unit) / shift) < 1e-3
centroid_num = prob_F @ z_F


def percent(value, reference):
    return 100 * (value / reference - 1)


# finite barriers, with the field enlarged in hBN by the permittivity ratio
h, pad = 0.0125, 2.0
N = int(round((L + 2 * pad) / h))
z = (np.arange(1, N) - N / 2) * h
z_half = (np.arange(N) + 0.5 - N / 2) * h
masses = np.where(np.abs(z_half) < L / 2, m, m_bar)
wall = barrier * np.where(np.abs(np.abs(z) - L / 2) < 1e-9, 0.5,
                          (np.abs(z) > L / 2).astype(float))
inside = np.clip(z, -L / 2, L / 2)
tilt = F * inside + F * eps_ch / eps_bar * (z - inside)
E_fin0 = solve(wall, masses, h)[0][0]
shift_fin = solve(wall + tilt, masses, h)[0][0] - E_fin0


def matching(E):
    k = np.sqrt(2 * m * E / K)
    kappa = np.sqrt(2 * m_bar * (barrier - E) / K)
    return k / m * np.sin(k * L / 2) - kappa / m_bar * np.cos(k * L / 2)


E_match = brentq(matching, 1e-6, E1)
assert abs(E_fin0 / E_match - 1) < 1e-3


# nonparabolic band: two coupled bands on staggered grids
def two_band(field, N=300):
    h = L / N
    zc = (np.arange(1, N) - N / 2) * h
    zv = (np.arange(N) + 0.5 - N / 2) * h
    A = np.zeros((N, N - 1))
    j = np.arange(N - 1)
    A[j, j], A[j + 1, j] = 1 / h, -1 / h
    A *= np.sqrt(gap * K / (2 * m))
    H = np.block([[np.diag(field * zc), A.T],
                  [A, np.diag(field * zv - gap)]])
    values = np.linalg.eigvalsh(H)
    return values[values > -gap / 2][0]


E_two = two_band(0.0)
assert abs(E_two * (1 + E_two / gap) / E1 - 1) < 1e-3
shift_two = two_band(F) - E_two

# chain of layers with the same mass at the band edge
spacing = L / layers
hop = K / (2 * m * spacing**2)
z_site = (np.arange(layers) - (layers - 1) / 2) * spacing


def chain(field):
    return eigh_tridiagonal(2 * hop + field * z_site,
                            np.full(layers - 1, -hop))[0][0]


E_chain_formula = 2 * hop * (1 - np.cos(pi / (layers + 1)))
assert abs(chain(0.0) / E_chain_formula - 1) < 1e-10
shift_chain = chain(F) - chain(0.0)

# nearest image charges in the two interfaces, both crystals taken as isotropic
image_strength = (E_OVER_EPS0 / (16 * pi * eps_ch)
                  * (eps_ch - eps_bar) / (eps_ch + eps_bar))
shift_image = well_shift(F, L, m, lambda s: image_strength
                         * (1 / (L / 2 + s) + 1 / (L / 2 - s)))[0]

# field of the channel charge itself, all carriers in the first subband;
# the mean of the fields at the two faces is held at F
n_nm = density * 1e-14
_, p, zs = well_levels(F, L, m, N=400)
bare_centroid = p @ zs
distance = np.abs(zs[:, None] - zs[None, :])
change = 1.0
for _ in range(60):
    hartree = -E_OVER_EPS0 * n_nm / (2 * eps_ch) * (distance @ p)
    p_new = well_levels(F, L, m, lambda s: hartree, N=400)[1]
    change = np.max(np.abs(p_new - p))
    p = 0.5 * p + 0.5 * p_new
assert change < 1e-9
hartree_centroid = p @ zs

# temperature, degeneracy, tunnelling and field strength
kT = sc.k * T / sc.e
ratio21 = np.exp(-(levels_F[1] - levels_F[0]) / kT)
fermi = pi * K * n_nm / m_plane
F_bar = F * eps_ch / eps_bar
lowest = barrier - F * L / 2 - F_bar * d_bar - E1
log_T = -2 * np.sqrt(2 * m_bar * lowest / K) * d_bar / np.log(10)
D_gate = sc.epsilon_0 * eps_ch * F * 1e9 * 100    # uC/cm^2

print(f"Prefactor C, closed form: {C:.7f}")
print(f"Prefactor C, sum over states: {sum_states:.7f}")
print(f"Share of first excited state in C: {100*share:.2f} %")
print(f"Matrix element |<2|u|1>|: {abs(X[0, 1]):.5f}")
print(f"Fourth-order coefficient D: {D:.4e}")
print(f"D from diagonalization at f = 2: {D_diag:.4e}")
print(f"f where quadratic law errs by 5 % of its value: {f_5pct:.2f}")
print(f"Fitted powers of F, L, m: {power_F:.4f}, {power_L:.4f}, {power_m:.4f}")
print("Example inputs (rough typical values, InSe between hBN)")
print(f"Layers: {layers}; thickness L: {L:.1f} nm")
print(f"Mass normal, in plane: {m:.2f}, {m_plane:.2f} m0")
print(f"Mean channel field F: {F_MV:.2f} MV/cm")
print(f"Sheet density: {density:.1e} cm^-2; temperature: {T:.0f} K")
print(f"Band gap: {gap:.1f} eV; hBN barrier: {barrier:.1f} eV")
print(f"hBN mass: {m_bar:.1f} m0; hBN thickness: {d_bar:.1f} nm")
print(f"Relative permittivity InSe, hBN: {eps_ch:.1f}, {eps_bar:.1f}")
print("Example results")
print(f"hbar^2/m0: {K:.6f} eV nm^2")
print(f"Energy unit hbar^2/(m L^2): {1e3*unit:.4f} meV")
print(f"Scaled field f: {f:.3f}")
print(f"Potential drop e F L: {1e3*F*L:.1f} meV")
print(f"Linear term e F L/2 for wall reference: {1e3*F*L/2:.1f} meV")
print(f"Ground energy E1: {1e3*E1:.2f} meV; gap E2-E1: {1e3*gap12:.2f} meV")
print(f"Stark shift, formula: {1e3*shift:.4f} meV = {shift:.4e} eV")
print(f"Stark shift, numerical: {1e3*numeric[0]:.4f} meV")
print(f"Fourth-order term: {1e3*D*f**4*unit:.4f} meV")
print(f"Centroid, formula: {centroid:.4f} nm; numerical: {centroid_num:.4f} nm")
print(f"Field for 5 % error at this L: {10*f_5pct*unit/L:.3f} MV/cm")
print(f"Mean displacement in channel: {D_gate:.4f} uC/cm^2")
print(f"Channel charge e n: {density*sc.e*1e6:.4f} uC/cm^2")
print("Neglected effects (change relative to hard-wall numerical result)")
print(f"Finite barriers, shift: {percent(shift_fin, numeric[0]):+.1f} %")
print(f"Two-band nonparabolicity, shift: {percent(shift_two, numeric[0]):+.1f} %")
print(f"Layer chain, shift: {percent(shift_chain, numeric[0]):+.1f} %")
print(f"Chain width between zeros: {(layers+1)*spacing:.2f} nm")
print(f"Nearest images (isotropic crystals), shift: {percent(shift_image, numeric[0]):+.1f} %")
print(f"Channel charge, centroid at fixed mean of face fields: "
      f"{percent(hartree_centroid, bare_centroid):+.1f} %")
print(f"Thermal energy kT: {1e3*kT:.2f} meV; Fermi energy at 0 K: "
      f"{1e3*fermi:.2f} meV")
print(f"Second-to-first subband occupation, hard walls: {100*ratio21:.2f} %")
print(f"Stark shift of second level: {1e3*numeric[1]:+.4f} meV")
print(f"Field in hBN: {10*F_bar:.3f} MV/cm")
print(f"Lowest barrier height for tunnelling: {lowest:.3f} eV")
print(f"log10 of tunnelling factor through hBN: {log_T:.1f}")
print(f"Potential drop / band gap: {F*L/gap:.3f}")
print("success")
```

Output:

```
Prefactor C, closed form: 0.0021945
Prefactor C, sum over states: 0.0021945
Share of first excited state in C: 99.87 %
Matrix element |<2|u|1>|: 0.18013
Fourth-order coefficient D: 1.7768e-07
D from diagonalization at f = 2: 1.7754e-07
f where quadratic law errs by 5 % of its value: 26.45
Fitted powers of F, L, m: 1.9998, 3.9996, 0.9999
Example inputs (rough typical values, InSe between hBN)
Layers: 12; thickness L: 10.0 nm
Mass normal, in plane: 0.08, 0.14 m0
Mean channel field F: 0.10 MV/cm
Sheet density: 1.0e+11 cm^-2; temperature: 300 K
Band gap: 1.3 eV; hBN barrier: 2.0 eV
hBN mass: 0.5 m0; hBN thickness: 5.0 nm
Relative permittivity InSe, hBN: 8.0, 3.5
Example results
hbar^2/m0: 0.076200 eV nm^2
Energy unit hbar^2/(m L^2): 9.5250 meV
Scaled field f: 10.499
Potential drop e F L: 100.0 meV
Linear term e F L/2 for wall reference: 50.0 meV
Ground energy E1: 47.00 meV; gap E2-E1: 141.01 meV
Stark shift, formula: -2.3040 meV = -2.3040e-03 eV
Stark shift, numerical: -2.2839 meV
Fourth-order term: 0.0206 meV
Centroid, formula: -0.4608 nm; numerical: -0.4528 nm
Field for 5 % error at this L: 0.252 MV/cm
Mean displacement in channel: 0.0708 uC/cm^2
Channel charge e n: 0.0160 uC/cm^2
Neglected effects (change relative to hard-wall numerical result)
Finite barriers, shift: +113.9 %
Two-band nonparabolicity, shift: +16.2 %
Layer chain, shift: +40.3 %
Chain width between zeros: 10.83 nm
Nearest images (isotropic crystals), shift: -3.1 %
Channel charge, centroid at fixed mean of face fields: -0.8 %
Thermal energy kT: 25.85 meV; Fermi energy at 0 K: 1.71 meV
Second-to-first subband occupation, hard walls: 0.38 %
Stark shift of second level: +0.6676 meV
Field in hBN: 0.229 MV/cm
Lowest barrier height for tunnelling: 1.789 eV
log10 of tunnelling factor through hBN: -21.0
Potential drop / band gap: 0.077
success
```
